# Electric field gradients in PAW and the dominance of p-p terms: verification in Python

```python
"""Electric field gradient (EFG) at a nucleus in the PAW form.
Result under test, for the axial component V_zz (Hartree atomic units):
  V_zz = V_zz[smooth pseudo charge]
         - (8 pi/5) * integral dr [n2 - n2_pseudo - n2_comp](r) / r,
where n2(r) multiplies P2(cos theta) in the electron number density.
For p electrons at the nucleus's own site the n2 term alone gives
-(4/5) <r^-3> [f_z - (f_x + f_y)/2].
Part A: model crystal, full reciprocal sum against the PAW split.
Part B: HCl, analytic EFG integrals against the radial integral, and
the division of the EFG at Cl into angular-momentum pairs.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import lpmv
from pyscf import gto, scf

pi = np.pi


def radial_grid(edges, points):
    """Gauss-Legendre nodes and weights on consecutive intervals."""
    x, w = np.polynomial.legendre.leggauss(points)
    nodes, weights = [], []
    for lo, hi in zip(edges[:-1], edges[1:]):
        nodes.append(0.5 * (hi - lo) * x + 0.5 * (hi + lo))
        weights.append(0.5 * (hi - lo) * w)
    return np.concatenate(nodes), np.concatenate(weights)


# ---------------- Part A: model tetragonal crystal ----------------
# Radial p wave R(r) = r g(r), g = sum of c exp(-a r^2).
cell_a, cell_c = 5.2, 7.0
volume = cell_a**2 * cell_c
occ = np.array([1.0, 1.0, 2.0])          # p_x, p_y, p_z
nuclear_charge = occ.sum()
anisotropy = occ[2] - 0.5 * (occ[0] + occ[1])
match_radius = 2.5
r, wr = radial_grid([0, 0.5, 1, 2, 4, 8, 14], 40)


def g_of(shape, radius):
    return sum(c * np.exp(-a * radius**2) for c, a in shape)


raw_ae = [(1.0, 0.2), (-15.0, 6.0)]
scale = 1 / np.sqrt(np.sum(wr * r**4 * g_of(raw_ae, r)**2))
ae = [(scale * c, a) for c, a in raw_ae]
pseudo_1 = [(scale, 0.2)]
pseudo_2 = [(scale, 0.2), (-0.8 * scale, 3.0)]
outer = r > match_radius
for pseudo in (pseudo_1, pseudo_2):
    gap = r * (g_of(ae, r) - g_of(pseudo, r))
    assert np.max(np.abs(gap[outer])) < 1e-7


def reciprocal_vectors(gmax):
    na = int(gmax * cell_a / (2 * pi)) + 1
    nc = int(gmax * cell_c / (2 * pi)) + 1
    ia, ic = np.arange(-na, na + 1), np.arange(-nc, nc + 1)
    mesh = np.meshgrid(ia, ia, ic, indexing="ij")
    G = np.stack([m.ravel() for m in mesh], axis=1) * 2 * pi
    G = G / np.array([cell_a, cell_a, cell_c])
    G2 = np.sum(G**2, axis=1)
    keep = (G2 > 1e-12) & (G2 <= gmax**2)
    return G[keep], G2[keep]


def density_transform(shape, G, G2):
    """Fourier transform of (3/4 pi) sum_k f_k x_k^2 g(r)^2."""
    total = np.zeros(len(G2))
    for c1, a1 in shape:
        for c2, a2 in shape:
            b = a1 + a2
            ang = occ.sum() / (2 * b) - (G**2 @ occ) / (4 * b**2)
            total += (c1 * c2 * (pi / b)**1.5
                      * np.exp(-G2 / (4 * b)) * ang)
    return 3 / (4 * pi) * total


def lattice_vzz(charge, G, G2):
    kernel = G[:, 2]**2 / G2 - 1 / 3
    return -4 * pi / volume * np.sum(charge * kernel)


def full_vzz(gmax):
    """All-electron charge; nuclei as narrow spherical Gaussians."""
    G, G2 = reciprocal_vectors(gmax)
    charge = (nuclear_charge * np.exp(-G2 / 48)
              - density_transform(ae, G, G2))
    return lattice_vzz(charge, G, G2)


def paw_vzz(pseudo, gamma, gmax):
    """Smooth reciprocal part and one-centre radial part."""
    diff = g_of(ae, r)**2 - g_of(pseudo, r)**2
    n2_diff = anisotropy * r**2 * diff / (2 * pi)
    missing = occ.sum() * np.sum(wr * r**4 * diff)
    gauss = np.exp(-gamma * r**2)
    comp = np.sum(wr * n2_diff * r**4) / np.sum(wr * r**6 * gauss)
    n2_comp = comp * r**2 * gauss
    one_centre = -8 * pi / 5 * np.sum(wr * (n2_diff - n2_comp) / r)
    G, G2 = reciprocal_vectors(gmax)
    damp = np.exp(-G2 / (4 * gamma))
    comp_ft = (-comp * (pi / gamma)**1.5 / (4 * gamma**2)
               * 0.5 * (3 * G[:, 2]**2 - G2) * damp)
    charge = ((nuclear_charge - missing) * damp
              - density_transform(pseudo, G, G2) - comp_ft)
    return lattice_vzz(charge, G, G2), one_centre


v_full = full_vzz(36.0)
settings = [("pseudo wave 1, gamma 3", pseudo_1, 3.0),
            ("pseudo wave 1, gamma 5", pseudo_1, 5.0),
            ("pseudo wave 2, gamma 3", pseudo_2, 3.0),
            ("pseudo wave 2, gamma 5", pseudo_2, 5.0)]
splits = [(name, *paw_vzz(p, gam, 24.0)) for name, p, gam in settings]
for name, smooth, one_centre in splits:
    assert abs(smooth + one_centre - v_full) < 1e-6, name
# The split moves with the compensation width and the pseudo wave.
# At gamma = 3 the shift almost cancels for these parameters. The
# cross term of the second pseudo wave (exponent 3.2) has nearly the
# shape of the compensation charge and leaves only a small shift, and
# the squared term (exponent 6) leaves one of opposite sign.
shift_width = abs(splits[1][1] - splits[0][1])
shift_wave_3 = abs(splits[2][1] - splits[0][1])
shift_wave_5 = abs(splits[3][1] - splits[1][1])
assert shift_width > 1e-3 and shift_wave_5 > 1e-3
assert shift_wave_3 < 0.1 * shift_wave_5
low_cut = 10.0
err_full = abs(full_vzz(low_cut) - v_full)
err_paw = abs(sum(paw_vzz(pseudo_1, 3.0, low_cut)) - v_full)
assert err_paw < 0.05 * err_full
r3_ae = np.sum(wr * r * g_of(ae, r)**2)
r3_ps = np.sum(wr * r * g_of(pseudo_1, r)**2)
own_site = -0.8 * anisotropy * r3_ae

# ---------------- Part B: HCl, EFG at the Cl nucleus ----------------
bond, sphere, near = 2.4, 1.4, 0.5


def uncontracted(symbol):
    pairs = {(s[0], row[0]) for s in gto.basis.load("cc-pvtz", symbol)
             for row in s[1:] if isinstance(row, (list, tuple))}
    return [[l, [e, 1.0]] for l, e in sorted(pairs)]


mol = gto.M(atom=[["Cl", (0, 0, 0)], ["H", (0, 0, bond)]], unit="Bohr",
            basis={"Cl": uncontracted("Cl"), "H": uncontracted("H")},
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
n_occ = mol.nelectron // 2
orbitals = mf.mo_coeff[:, :n_occ]

# Reference: analytic second-derivative integrals of 1/|r - R_Cl|.
with mol.with_rinv_origin((0.0, 0.0, 0.0)):
    second = (mol.intor("int1e_ipiprinv", comp=9)
              + mol.intor("int1e_iprinvip", comp=9))
second = second + second.transpose(0, 2, 1)
operator = second[8] - (second[0] + second[4] + second[8]) / 3
v_proton = 2 / bond**3
v_analytic = -np.sum(mf.make_rdm1() * operator) + v_proton


def radial_vzz(edges, points):
    """Electronic V_zz from the l=2 density on spherical shells."""
    rad, w_rad = radial_grid(edges, points)
    x, wx = np.polynomial.legendre.leggauss(120)
    s = np.sqrt(1 - x**2)
    unit = np.stack([s * np.cos(0.3), s * np.sin(0.3), x], axis=1)
    xyz = (rad[:, None, None] * unit).reshape(-1, 3)
    mo = mol.eval_gto("GTOval_sph", xyz) @ orbitals
    dens = 2 * np.sum(mo**2, axis=1).reshape(len(rad), len(x))
    n2 = 2.5 * dens @ (wx * 0.5 * (3 * x**2 - 1))
    return -8 * pi / 5 * np.sum(w_rad * n2 / rad)


inner_edges = [0, 0.05, 0.2, near, 0.9, sphere]
v_inside = radial_vzz(inner_edges, 24)
v_outside = radial_vzz([sphere, 2.0, bond, 2.8, 5, 10, 20], 28)
v_radial = v_inside + v_outside + v_proton
assert abs(v_radial - v_analytic) < 1e-3

# Projection of the orbitals on real harmonics (sigma and pi only).
x, wx = np.polynomial.legendre.leggauss(32)
phi = 2 * pi * np.arange(12) / 12
X, PHI = [m.ravel() for m in np.meshgrid(x, phi, indexing="ij")]
w_ang = np.repeat(wx, 12) * 2 * pi / 12
harmonics, l_of = [], []
for l in range(9):
    for m, trig in ((0, np.ones_like(PHI)), (1, np.cos(PHI)),
                    (1, np.sin(PHI))):
        if m <= l:
            y = lpmv(m, l, X) * trig
            harmonics.append(y / np.sqrt(np.sum(w_ang * y**2)))
            l_of.append(l)
harmonics, l_of = np.array(harmonics), np.array(l_of)
angular = (harmonics * w_ang * (3 * X**2 - 1)) @ harmonics.T
s0, pz, px, py, dz2 = 0, 1, 2, 3, 4
assert abs(angular[pz, pz] - 4 / 5) < 1e-12
assert abs(angular[px, px] + 2 / 5) < 1e-12
assert abs(angular[dz2, dz2] - 4 / 7) < 1e-12
assert abs(angular[s0, dz2] - 2 / np.sqrt(5)) < 1e-12

rad, w_rad = radial_grid(inner_edges, 24)
S = np.sqrt(1 - X**2)
unit = np.stack([S * np.cos(PHI), S * np.sin(PHI), X], axis=1)
points = (rad[:, None, None] * unit).reshape(-1, 3)
mo = (mol.eval_gto("GTOval_sph", points) @ orbitals)
mo = mo.reshape(len(rad), len(X), n_occ)
u = np.einsum("ka,rai->kri", harmonics * w_ang, mo, optimize=True)


def pair_matrix(first, last, weight):
    part = u[:, :, first:last]
    radial = np.einsum("r,kri,qri->kq", weight, part, part,
                       optimize=True)
    return -2 * angular * radial


def pair_sum(matrix, l1, l2):
    block = matrix[np.ix_(l_of == l1, l_of == l2)].sum()
    return block if l1 == l2 else 2 * block


n_core = 5                                # 1s, 2s, 2p of Cl
valence = pair_matrix(n_core, n_occ, w_rad / rad)
v_core = pair_matrix(0, n_core, w_rad / rad).sum()
assert abs(valence.sum() + v_core - v_inside) < 2e-3
v_pp, v_sd = pair_sum(valence, 1, 1), pair_sum(valence, 0, 2)
v_dd, v_pf = pair_sum(valence, 2, 2), pair_sum(valence, 1, 3)
v_other = valence.sum() - v_pp - v_sd - v_dd - v_pf
near_weight = np.where(rad < near, w_rad / rad, 0.0)
near_share = pair_sum(pair_matrix(n_core, n_occ, near_weight), 1, 1) / v_pp
assert 0.8 < v_pp / v_analytic < 1.2
assert abs(v_pp) > 5 * max(abs(v_sd), abs(v_dd), abs(v_pf))
assert near_share > 0.5


def channel(l):
    """Valence charge in the sphere and its mean r^-3."""
    dens = 2 * np.sum(u[l_of == l][:, :, n_core:]**2, axis=(0, 2))
    charge = np.sum(w_rad * rad**2 * dens)
    return charge, np.sum(w_rad * dens / rad) / charge


charge_p, r3_p = channel(1)
charge_d, r3_d = channel(2)
assert r3_p > 2 * r3_d and charge_p > 5 * charge_d

# One common p shape, taken from the pi orbital (highest occupied).
w3 = w_rad / rad
ux, uy = u[px, :, n_occ - 1], u[py, :, n_occ - 1]
ix, iy = np.sum(w3 * ux**2), np.sum(w3 * uy**2)
assert np.sum(w3 * u[pz, :, n_occ - 1]**2) < 1e-8 * (ix + iy)
big, ibig = (ux, ix) if ix > iy else (uy, iy)
shape_p = big * np.sqrt((ix + iy) / ibig)
r3_shape = np.sum(w3 * shape_p**2)
amplitudes = (w3 * shape_p) @ u[pz, :, n_core:] / r3_shape
f_z = 2 * np.sum(amplitudes**2)
v_estimate = -0.8 * (f_z - 2.0) * r3_shape
assert abs(v_estimate / v_pp - 1) < 0.1

# ---------------- Printed results ----------------
to_si = physical_constants["atomic unit of electric field gradient"][0]


def show(label, value, unit="a.u.", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


print("MODEL CRYSTAL")
show("lattice constant a", cell_a, "bohr", 1)
show("lattice constant c", cell_c, "bohr", 1)
print("occupations p_x, p_y, p_z:", *occ, "electrons")
print("all-electron g (coefficient, exponent/bohr^-2):", raw_ae)
print("pseudo 1: first term only; pseudo 2: adds",
      (round(float(pseudo_2[1][0] / scale), 3), pseudo_2[1][1]))
show("common normalisation factor of g", scale, "bohr^-5/2")
show("matching radius", match_radius, "bohr", 1)
show("<r^-3> all-electron p wave", r3_ae, "bohr^-3")
show("<r^-3> integral of pseudo p wave 1", r3_ps, "bohr^-3")
show("V_zz full reciprocal sum", v_full, digits=6)
for name, smooth, one_centre in splits:
    print(f"{name} bohr^-2: smooth {smooth:.6f}, one-centre "
          f"{one_centre:.6f}, sum {smooth + one_centre:.6f} a.u.")
show("own-site -(4/5)<r^-3> anisotropy", own_site)
show("rest of the crystal", v_full - own_site)
show("low cutoff", low_cut, "bohr^-1", 1)
print(f"error at low cutoff, full charge: {err_full:.2e} a.u.")
print(f"error at low cutoff, PAW split: {err_paw:.2e} a.u.")
print("HCl, RHF, uncontracted cc-pVTZ, EFG AT Cl")
show("bond length", bond, "bohr", 1)
show("Cl sphere radius", sphere, "bohr", 1)
show("total energy", mf.e_tot, "hartree")
show("V_zz analytic integrals", v_analytic)
show("V_zz radial integral plus proton", v_radial)
show("V_zz analytic, converted", v_analytic * to_si / 1e21,
     "10^21 V/m^2", 3)
show("valence p-p in sphere", v_pp)
show("valence s-d in sphere", v_sd)
show("valence d-d in sphere", v_dd)
show("valence p-f in sphere", v_pf)
show("other valence pairs in sphere", v_other)
show("core orbitals in sphere", v_core)
show("electrons outside sphere", v_outside)
show("proton", v_proton)
show("p-p share of total V_zz", 100 * v_pp / v_analytic, "%", 1)
show(f"share of p-p from r < {near} bohr", 100 * near_share, "%", 1)
show("valence p charge in sphere", charge_p, "electrons", 4)
show("valence d charge in sphere", charge_d, "electrons", 4)
show("<r^-3> per p electron in sphere", r3_p, "bohr^-3", 3)
show("<r^-3> per d electron in sphere", r3_d, "bohr^-3", 3)
show("r^-3 integral of pi-orbital p wave", r3_shape, "bohr^-3", 4)
show("effective f_z (f_x = f_y = 2)", f_z, "electrons", 4)
show("p-p estimate from common shape", v_estimate)
print("all good")
```

Running it gives:

```
MODEL CRYSTAL
lattice constant a: 5.2 bohr
lattice constant c: 7.0 bohr
occupations p_x, p_y, p_z: 1.0 1.0 2.0 electrons
all-electron g (coefficient, exponent/bohr^-2): [(1.0, 0.2), (-15.0, 6.0)]
pseudo 1: first term only; pseudo 2: adds (-0.8, 3.0)
common normalisation factor of g: 0.38750 bohr^-5/2
matching radius: 2.5 bohr
<r^-3> all-electron p wave: 1.23211 bohr^-3
<r^-3> integral of pseudo p wave 1: 0.18769 bohr^-3
V_zz full reciprocal sum: -1.001841 a.u.
pseudo wave 1, gamma 3 bohr^-2: smooth -0.154167, one-centre -0.847674, sum -1.001841 a.u.
pseudo wave 1, gamma 5 bohr^-2: smooth -0.122774, one-centre -0.879067, sum -1.001841 a.u.
pseudo wave 2, gamma 3 bohr^-2: smooth -0.154967, one-centre -0.846875, sum -1.001841 a.u.
pseudo wave 2, gamma 5 bohr^-2: smooth -0.186735, one-centre -0.815106, sum -1.001841 a.u.
own-site -(4/5)<r^-3> anisotropy: -0.98569 a.u.
rest of the crystal: -0.01615 a.u.
low cutoff: 10.0 bohr^-1
error at low cutoff, full charge: 6.54e-01 a.u.
error at low cutoff, PAW split: 9.87e-05 a.u.
HCl, RHF, uncontracted cc-pVTZ, EFG AT Cl
bond length: 2.4 bohr
Cl sphere radius: 1.4 bohr
total energy: -460.10692 hartree
V_zz analytic integrals: 3.60647 a.u.
V_zz radial integral plus proton: 3.60647 a.u.
V_zz analytic, converted: 35.045 10^21 V/m^2
valence p-p in sphere: 3.08382 a.u.
valence s-d in sphere: -0.00834 a.u.
valence d-d in sphere: -0.00615 a.u.
valence p-f in sphere: -0.02256 a.u.
other valence pairs in sphere: -0.00118 a.u.
core orbitals in sphere: 0.47913 a.u.
electrons outside sphere: -0.06293 a.u.
proton: 0.14468 a.u.
p-p share of total V_zz: 85.5 %
share of p-p from r < 0.5 bohr: 96.2 %
valence p charge in sphere: 1.6614 electrons
valence d charge in sphere: 0.0122 electrons
<r^-3> per p electron in sphere: 20.430 bohr^-3
<r^-3> per d electron in sphere: 0.899 bohr^-3
r^-3 integral of pi-orbital p wave: 6.2994 bohr^-3
effective f_z (f_x = f_y = 2): 1.3880 electrons
p-p estimate from common shape: 3.08409 a.u.
all good
```
